**Silica on ceria: bridging at low coverage, protection at high coverage**

The program examines the bridge probability \(p=[2(1-\theta)/(2-\theta)](1-\theta^2)^{n-1}[1-(1-\theta)^{2n}]\), where \(\theta\) is the filled fraction of silica sites and \(n\) the number of facing patch pairs in the contact zone. It asserts agreement with first contacts on randomly placed, registered lattices at three coverages, within 0.03 in probability. Further assertions compare the screened pair force with stress integrals, the single-patch law with randomly turned spheres, and the repeated-touch efficiency with diffusive walks. The shell energy, aggregation half-life and mixing loss are compared with explicit sums, population equations and time integration. For 50 nm radius ceria and 5 nm radius silica, \(p\) peaks at 0.77 near 10% coverage and falls to about \(10^{-8}\) at 90%. With 11 patch pairs in register, the formula gives the patch route alone a stability ratio of 1000 at 74% coverage (lattices out of register reach it nearer 70%), whereas the single-patch law would require 99.992%. Neither figure includes leakage through the partly filled coat, so slowing both routes together a thousandfold takes a higher coverage than 74%. The output also sizes lattice misregistry, mean repulsion, leakage through the saturated coat, bridging during mixing, and shear.

## Check in Python

```python
"""Silica-coated ceria: bridging at low coverage, stabilisation at high coverage.

Result under test: the probability that a touch makes a silica bridge is
  p = 2(1-t)/(2-t) * (1-t^2)^(n-1) * (1-(1-t)^(2n)),
t = filled fraction of silica sites, n = patch pairs in the contact zone.
With repeated touches the sticking efficiency is E = p/(p+(1-p)*beta),
beta = chance of escape after a rejected touch; stability ratio W = 1/E.
Lengths are in nm and energies in J unless a name says otherwise.
Ceria is positive, silica negative; sites fill independently.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12)

# Rough typical slurry parameters
R, a = 50.0, 5.0
psi_ceria, psi_silica = 0.040, -0.040       # V
salt = 10.0                                 # mol/m3, equal to mM
temperature, viscosity = 298.15, 0.89e-3    # K, Pa s
eps = 78.4 * sc.epsilon_0
fill = 0.54                                 # assumed dense coat, near the random packing limit of uncharged discs
ceria_mass, ceria_density = 10.0, 7200.0    # kg/m3
hamaker_ceria, hamaker_silica = 5e-20, 0.5e-20
closest_gap = 0.3
kT = sc.k * temperature
kappa = np.sqrt(2 * sc.N_A * salt * sc.e**2 / (eps * kT)) * 1e-9


def effective_potential(psi):
    return 4 * kT / sc.e * np.tanh(sc.e * psi / (4 * kT))


pc, ps = effective_potential(psi_ceria), effective_potential(psi_silica)
prefactor = 4 * np.pi * eps * 1e-9          # J/(V^2 nm)


def pair_energy(r1, v1, r2, v2, distance, k=kappa):
    return prefactor * r1*r2*v1*v2*np.exp(-k*(distance-r1-r2))/distance


# Pair force from the electrostatic and osmotic stress on the midplane.
def stress_force(sign, distance, k):
    z = distance / 2

    def integrand(rho):
        s = np.hypot(rho, z)
        phi = np.exp(-k*s)/s
        slope = -phi*(k + 1/s)
        if sign > 0:
            stress = 0.5*((2*k*phi)**2 + (2*slope*rho/s)**2)
        else:
            stress = -0.5*(2*slope*z/s)**2
        return stress*2*np.pi*rho
    return quad(integrand, 0, 100, limit=300, points=[1, 5, 20])[0]


for sign in (1, -1):
    r_test, k_test, step = 3.0, 0.7, 1e-4
    energy = lambda r: sign*4*np.pi*np.exp(-k_test*r)/r
    force = -(energy(r_test+step)-energy(r_test-step))/(2*step)
    assert abs(stress_force(sign, r_test, k_test)/force - 1) < 1e-5


# A silica held on one ceria, touching the other ceria.
def bridge_energy(k, gap=0.0):
    return (pair_energy(R, pc, R, pc, 2*R+2*a+gap, k)
            + pair_energy(a, ps, R, pc, R+a+gap, k))


kappa_critical = np.log(R/(2*a))/(2*a)
assert abs(brentq(bridge_energy, 0.01, 1.0)/kappa_critical - 1) < 1e-8
assert bridge_energy(kappa, closest_gap) < -5*kT
salt_critical = salt*(kappa_critical/kappa)**2

# Single-patch law: two spheres with unequal caps, turned at random.
count = 200000
turn1 = Rotation.from_quat(rng.normal(size=(count, 4)))
turn2 = Rotation.from_quat(rng.normal(size=(count, 4)))
axis = np.array([0.0, 0.0, 1.0])
t1, t2 = 0.3, 0.65
covered1 = turn1.apply(axis)[:, 2] > 1-2*t1
covered2 = -turn2.apply(axis)[:, 2] > 1-2*t2
assert abs(np.mean(covered1 != covered2) - (t1*(1-t2)+t2*(1-t1))) < 0.006

site_area = np.pi*a*a/fill
patch_mean = 2*np.pi*a*R/site_area
n = int(np.ceil(patch_mean))
pitch = np.sqrt(2*site_area/np.sqrt(3))


def bridge_probability(t, pairs=n):
    return (2*(1-t)/(2-t)*(1-t*t)**(pairs-1)
            * (1-(1-t)**(2*pairs)))


def lattice(samples):
    i, j = np.meshgrid(np.arange(-4, 5), np.arange(-4, 5))
    index = np.stack([i.ravel(), j.ravel()], axis=1)
    index = index[None] + rng.uniform(-0.5, 0.5, (samples, 1, 2))
    basis = pitch*np.array([[1.0, 0.0], [0.5, np.sqrt(3)/2]])
    return index @ basis


def registered_contacts(t, samples=20000):
    rho2 = np.sum(lattice(samples)**2, axis=2)
    first = rng.random(rho2.shape) < t
    second = rng.random(rho2.shape) < t
    bridge = np.where(first ^ second, 2*a-rho2/R, -np.inf).max(axis=1)
    block = np.where(first & second, 4*a-rho2/R, -np.inf).max(axis=1)
    return np.mean(bridge > np.maximum(block, 0))


def unregistered_contacts(t, samples=3000):
    hits = 0
    for _ in range(samples//250):
        x, y = lattice(250), lattice(250)
        angle = rng.uniform(0, 2*np.pi, 250)
        c, s = np.cos(angle)[:, None], np.sin(angle)[:, None]
        y = np.stack([c*y[..., 0]-s*y[..., 1],
                      s*y[..., 0]+c*y[..., 1]], axis=2)
        x2, y2 = np.sum(x*x, axis=2), np.sum(y*y, axis=2)
        ox, oy = rng.random(x2.shape) < t, rng.random(y2.shape) < t
        d2 = x2[:, :, None]+y2[:, None, :]-2*(x @ y.transpose(0, 2, 1))
        height = (2*a+np.sqrt(np.maximum(4*a*a-d2, 0))
                  - (x2[:, :, None]+y2[:, None, :])/(2*R))
        clash = ox[:, :, None] & oy[:, None, :] & (d2 < 4*a*a)
        block = np.where(clash, height, -np.inf).max(axis=(1, 2))
        bx = np.where(ox, 2*a-x2/R, -np.inf).max(axis=1)
        by = np.where(oy, 2*a-y2/R, -np.inf).max(axis=1)
        hits += np.sum(np.maximum(bx, by) > np.maximum(block, 0))
    return hits/samples


# Finite lattice counts fluctuate around n, hence the 0.03 tolerance.
lattice_results = {}
for t in (0.05, 0.2, 0.5):
    lattice_results[t] = registered_contacts(t)
    assert abs(lattice_results[t]-bridge_probability(t)) < 0.03
free_results = {t: unregistered_contacts(t) for t in (0.1, 0.5, 1.0)}
assert free_results[0.1] > 0.3
assert free_results[0.5] < free_results[0.1]
assert free_results[1.0] == 0
assert abs(bridge_probability(1e-6)/(2*n*1e-6)-1) < 1e-3
assert abs(bridge_probability(1-1e-5)/(2e-5)**n-1) < 1e-3

contact = 2*R+4*a
retreat = np.sqrt(2*a*R)


def efficiency(t, pairs=n, delta=retreat):
    p = bridge_probability(t, pairs)
    beta = delta/(contact+delta)
    return p/(p+(1-p)*beta)


# Diffusive returns by isotropic jumps to the largest empty sphere.
def encounter_walk(p, walkers=20000):
    bound = int(np.sum(rng.random(walkers) < p))
    position = np.zeros((walkers-bound, 3))
    position[:, 0] = contact+retreat
    for _ in range(20000):
        radius = np.linalg.norm(position, axis=1)
        keep = radius < 1000*contact
        position, radius = position[keep], radius[keep]
        touching = radius-contact < 1e-3*retreat
        stick = touching & (rng.random(len(radius)) < p)
        bound += int(stick.sum())
        position[touching] = [contact+retreat, 0, 0]
        radius[touching] = contact+retreat
        position, radius = position[~stick], radius[~stick]
        if len(position) == 0:
            return bound/walkers
        jump = rng.normal(size=position.shape)
        jump /= np.linalg.norm(jump, axis=1)[:, None]
        position = position+jump*(radius-contact)[:, None]
    raise RuntimeError("random walks did not finish")


walk_efficiency = encounter_walk(bridge_probability(0.5))
assert abs(walk_efficiency-efficiency(0.5)) < 0.015

peak = minimize_scalar(lambda t: -bridge_probability(t),
                       bounds=(0.001, 0.6), method="bounded").x


def coverage_for_W(target, pairs=n, delta=retreat):
    return brentq(lambda t: efficiency(t, pairs, delta)-1/target,
                  0.5, 1-1e-10)


stable = coverage_for_W(1000)
stable_single = coverage_for_W(1000, pairs=1)
assert peak < 0.5 < stable < stable_single

# Constant-rate population equations: total number halves at scaled time 2.
def population_rate(_, number):
    gain = np.zeros_like(number)
    gain[1:] = 0.5*np.convolve(number, number)[:len(number)-1]
    return gain-number*number.sum()


start = np.zeros(60)
start[0] = 1
population = solve_ivp(population_rate, (0, 2), start, rtol=1e-8, atol=1e-11)
assert abs(population.y[:, -1].sum()-0.5) < 1e-5

number_density = ceria_mass/(ceria_density*4/3*np.pi*(R*1e-9)**3)
k_ceria = 8*kT/(3*viscosity)
k_silica = 2*kT/(3*viscosity)*(R+a)**2/(R*a)
fast_half_life = 2/(k_ceria*number_density)

# Mean screened field of a ceria core and its silica shell.
silica_sites = int(round(4*fill*((R+a)/a)**2))
core_source = pc*R*np.exp(kappa*R)
silica_source = ps*a*np.exp(kappa*a)


def mean_energy(t, distance=contact):
    shell = np.sinh(kappa*(R+a))/(kappa*(R+a))
    source = core_source+t*silica_sites*silica_source*shell
    return prefactor*source**2*np.exp(-kappa*distance)/distance


index = np.arange(silica_sites)
z = 1-(2*index+1)/silica_sites
azimuth = np.pi*(3-np.sqrt(5))*index
ring = np.sqrt(1-z*z)
points = (R+a)*np.stack([ring*np.cos(azimuth), ring*np.sin(azimuth), z], 1)
points = np.vstack([np.zeros(3), points])
source = np.r_[core_source, np.full(silica_sites, silica_source)]
explicit = []
for _ in range(40):
    turns = Rotation.from_quat(rng.normal(size=(2, 4)))
    left = turns[0].apply(points)
    right = turns[1].apply(points)+[0, 0, contact]
    d = np.linalg.norm(left[:, None]-right[None], axis=2)
    explicit.append(prefactor*(source @ (np.exp(-kappa*d)/d) @ source))
# Forty orientations sample the lattice corrugation, hence 4 percent.
assert abs(np.mean(explicit)/mean_energy(1.0)-1) < 0.04


def core_attraction(distance):
    q = distance**2-4*R*R
    return -hamaker_ceria/6*(2*R*R/q+2*R*R/distance**2
                             + np.log(q/distance**2))


def saturated_energy(gap):
    # Three touching silica pairs represent a settled rigid contact.
    return (mean_energy(1, contact+gap)+core_attraction(contact+gap)
            - 3*hamaker_silica*a/(12*gap))


gaps = np.linspace(closest_gap, 30, 3000)
coat_barrier = np.max(saturated_energy(gaps))/kT
bare_barrier = np.max(pair_energy(R, pc, R, pc, 2*R+gaps)
                      + core_attraction(2*R+gaps))/kT
assert coat_barrier > 10 and bare_barrier > 10
coat_W = contact*quad(lambda h: np.exp(saturated_energy(h)/kT)
                      / (contact+h)**2, closest_gap, 200,
                      points=[1, 3, 10, 30], limit=300)[0]
coat_W += contact/(contact+200)


def mixing_loss(dose):
    integral = quad(lambda t: efficiency(t)/((dose-t)*(1-t)), 0, 1-1e-9,
                    limit=200)[0]
    return 0.5*k_ceria/k_silica*integral


def mixing_rate(_, state):
    t = state[0]
    return [k_silica*number_density*(2-t)*(1-t),
            0.5*k_ceria*number_density*efficiency(t)]


mixed = solve_ivp(mixing_rate, (0, 12/(k_silica*number_density)), [0, 0],
                  rtol=1e-8, atol=1e-10)
assert abs(mixed.y[1, -1]/mixing_loss(2)-1) < 1e-3
cover_time = (np.log((2-0.9)/(1-0.9))-np.log(2))/(k_silica*number_density)
peclet = lambda shear: 6*np.pi*viscosity*(R*1e-9)**3*shear/kT

print(f"ceria radius {R:.0f} nm; silica radius {a:.0f} nm")
print(f"surface potentials: ceria {1e3*psi_ceria:.0f}, silica {1e3*psi_silica:.0f} mV")
print(f"effective potential size {1e3*pc:.1f} mV")
print(f"salt {salt:.0f} mM; temperature {temperature:.2f} K")
print(f"water: relative permittivity {eps/sc.epsilon_0:.1f}, viscosity {1e3*viscosity:.2f} mPa s")
print(f"Hamaker constants: ceria {hamaker_ceria:.1e}, silica {hamaker_silica:.1e} J")
print(f"ceria load {ceria_mass:.0f} kg/m3; density {ceria_density:.0f} kg/m3")
print(f"Debye length {1/kappa:.2f} nm; closest gap {closest_gap:.1f} nm")
print(f"saturated projected area fraction {fill:.2f}; sites {silica_sites}")
print(f"area per site {site_area:.1f} nm2; zone radius {retreat:.1f} nm")
print(f"patch pairs in zone: mean {patch_mean:.1f}, used {n}")
touch = closest_gap
print(f"silica-silica energy {pair_energy(a,ps,a,ps,2*a+touch)/kT:.1f} kT")
print(f"silica-ceria energy {pair_energy(a,ps,R,pc,R+a+touch)/kT:.1f} kT")
print(f"core-core energy across silica {pair_energy(R,pc,R,pc,2*R+2*a+touch)/kT:.1f} kT")
print(f"net bridge energy {bridge_energy(kappa,touch)/kT:.1f} kT")
print(f"least salt for electrostatic bridge {salt_critical:.2f} mM")
print(f"bridge test: exp(-2 kappa a) {np.exp(-2*kappa*a):.3f}, 2a/R {2*a/R:.3f}")
print(f"contact distance {contact:.0f} nm; escape chance {retreat/(contact+retreat):.3f}")
print(f"ceria number density {number_density:.2e} m^-3")
print(f"ceria rate constant {k_ceria:.2e} m3/s")
print(f"half-life if every encounter sticks {fast_half_life:.3f} s")
print("coverage | single-patch p | many-patch p | E | W | half-life s (patch route only)")
for t in (0.01, 0.05, 0.10, 0.30, 0.50, 0.70, 0.80, 0.90):
    e = efficiency(t)
    print(f"{t:.2f} | {2*t*(1-t):.4f} | {bridge_probability(t):.3e} | "
          f"{e:.3e} | {1/e:.3e} | {fast_half_life/e:.3e}")
t = 0.10
factors = (2*(1-t)/(2-t), (1-t*t)**(n-1), 1-(1-t)**(2*n))
print("three factors at coverage 0.10: " + ", ".join(f"{x:.3f}" for x in factors))
t = 0.80
factors = (2*(1-t)/(2-t), (1-t*t)**(n-1), 1-(1-t)**(2*n))
print("three factors at coverage 0.80: " + ", ".join(f"{x:.3e}" for x in factors))
print(f"peak bridging coverage {peak:.3f}; peak p {bridge_probability(peak):.3f}")
print(f"coverage for W=1000: many-patch {stable:.3f}, single-patch {stable_single:.6f}")
for factor in (0.5, 2.0):
    print(f"W=1000 coverage with memory length x{factor:.1f}: "
          f"{coverage_for_W(1000,delta=factor*retreat):.3f}")
for t, value in lattice_results.items():
    print(f"registered lattice p at {t:.2f}: {value:.3f}; formula {bridge_probability(t):.3f}")
for t, value in free_results.items():
    print(f"unregistered lattice p at {t:.2f}: {value:.3f} (3000 contacts)")
print(f"walk efficiency at 0.50: {walk_efficiency:.3f}; formula {efficiency(0.5):.3f}")
print("mean repulsion at coverage 0.10, 0.50, 1.00: "
      + ", ".join(f"{mean_energy(t)/kT:.2f}" for t in (0.1, 0.5, 1.0)) + " kT")
print(f"bare ceria barrier (superposition, an overestimate) {bare_barrier:.1f} kT; saturated barrier {coat_barrier:.1f} kT")
print(f"saturated-coat W {coat_W:.1e}; half-life {fast_half_life*coat_W/86400:.1e} days")
print(f"time to 0.90 coverage at twofold dose {1e3*cover_time:.1f} ms")
print(f"mixing loss exponent (bridging only, instant mixing): dose 2 {mixing_loss(2):.4f}, dose 10 {mixing_loss(10):.4f}")
print(f"Peclet number: stirring at 100 s^-1 {peclet(100):.3f}, pad at 1e6 s^-1 {peclet(1e6):.0f}")
print("done: every assertion held")
```

It prints:

```
ceria radius 50 nm; silica radius 5 nm
surface potentials: ceria 40, silica -40 mV
effective potential size 38.1 mV
salt 10 mM; temperature 298.15 K
water: relative permittivity 78.4, viscosity 0.89 mPa s
Hamaker constants: ceria 5.0e-20, silica 5.0e-21 J
ceria load 10 kg/m3; density 7200 kg/m3
Debye length 3.04 nm; closest gap 0.3 nm
saturated projected area fraction 0.54; sites 261
area per site 145.4 nm2; zone radius 22.4 nm
patch pairs in zone: mean 10.8, used 11
silica-silica energy 6.8 kT
silica-ceria energy -12.6 kT
core-core energy across silica 2.4 kT
net bridge energy -10.2 kT
least salt for electrostatic bridge 2.39 mM
bridge test: exp(-2 kappa a) 0.037, 2a/R 0.200
contact distance 120 nm; escape chance 0.157
ceria number density 2.65e+18 m^-3
ceria rate constant 1.23e-17 m3/s
half-life if every encounter sticks 0.061 s
coverage | single-patch p | many-patch p | E | W | half-life s (patch route only)
0.01 | 0.0198 | 1.972e-01 | 6.099e-01 | 1.640e+00 | 1.002e-01
0.05 | 0.0950 | 6.428e-01 | 9.197e-01 | 1.087e+00 | 6.647e-02
0.10 | 0.1800 | 7.724e-01 | 9.558e-01 | 1.046e+00 | 6.396e-02
0.30 | 0.4200 | 3.206e-01 | 7.502e-01 | 1.333e+00 | 8.148e-02
0.50 | 0.5000 | 3.754e-02 | 1.989e-01 | 5.027e+00 | 3.073e-01
0.70 | 0.4200 | 5.494e-04 | 3.488e-03 | 2.867e+02 | 1.753e+01
0.80 | 0.3200 | 1.219e-05 | 7.759e-05 | 1.289e+04 | 7.879e+02
0.90 | 0.1800 | 1.115e-08 | 7.097e-08 | 1.409e+07 | 8.614e+05
three factors at coverage 0.10: 0.947, 0.904, 0.902
three factors at coverage 0.80: 3.333e-01, 3.656e-05, 1.000e+00
peak bridging coverage 0.101; peak p 0.772
coverage for W=1000: many-patch 0.738, single-patch 0.999921
W=1000 coverage with memory length x0.5: 0.755
W=1000 coverage with memory length x2.0: 0.722
registered lattice p at 0.05: 0.634; formula 0.643
registered lattice p at 0.20: 0.583; formula 0.587
registered lattice p at 0.50: 0.036; formula 0.038
unregistered lattice p at 0.10: 0.707 (3000 contacts)
unregistered lattice p at 0.50: 0.026 (3000 contacts)
unregistered lattice p at 1.00: 0.000 (3000 contacts)
walk efficiency at 0.50: 0.193; formula 0.199
mean repulsion at coverage 0.10, 0.50, 1.00: 0.08, 6.70, 29.98 kT
bare ceria barrier (superposition, an overestimate) 19.7 kT; saturated barrier 21.8 kT
saturated-coat W 9.8e+06; half-life 6.9e+00 days
time to 0.90 coverage at twofold dose 17.2 ms
mixing loss exponent (bridging only, instant mixing): dose 2 0.0473, dose 10 0.0084
Peclet number: stirring at 100 s^-1 0.051, pad at 1e6 s^-1 509
done: every assertion held
```
